# Lorenz ratios of a metal at zero field and zero current: test program

```python
# Result under test: L_J = L_E - S^2 for the electronic Lorenz ratio.
# L_E = kappa/(sigma T) at zero electrochemical field, L_J the same at zero
# electric current, S = Seebeck coefficient, sigma = isothermal conductivity.
# Energies in eV, temperatures in K; S in V/K and L in V^2/K^2.
# A transport function sigma(E), times -df/dE of the Fermi function f, gives
# each energy's share of the conductivity.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

KB = const.k / const.e                 # Boltzmann constant, eV/K
MU = 7.0                               # chemical potential above band bottom, eV
TEMP = 400.0                           # K
MFP = 300.0                            # electron mean free path, angstrom
KT = KB * TEMP
L0 = np.pi**2 / 3 * KB**2              # Sommerfeld value
EDGE_SHIFT, EDGE_WIDTH, EDGE_EXTRA = -0.05, 0.05, 1.0


def broad_band(energy):
    """Parabolic band with constant mean free path."""
    return energy / MU


def edge_metal(energy):
    """Same band with extra scattering below an energy edge."""
    extra = EDGE_EXTRA * expit(-(energy - MU - EDGE_SHIFT) / EDGE_WIDTH)
    return energy / MU / (1 + extra)


GRID = MU + np.linspace(-40, 40, 8001) * KT
STEP = GRID[1] - GRID[0]


def reservoir_currents(transport, d_mu, d_temp):
    """Particle and heat currents between two reservoirs, not linearized."""
    left = expit(-(GRID - MU - d_mu / 2) / (KB * (TEMP + d_temp / 2)))
    right = expit(-(GRID - MU + d_mu / 2) / (KB * (TEMP - d_temp / 2)))
    flow = transport(GRID) * (left - right)
    return STEP * flow.sum(), STEP * (flow * (GRID - MU)).sum()


def measured(transport):
    """S, L_E and L_J from simulated measurements with small differences."""
    d_temp, d_mu = 1.0, 1e-4
    conductance = reservoir_currents(transport, d_mu, 0.0)[0] / d_mu
    stop = brentq(lambda m: reservoir_currents(transport, m, d_temp)[0],
                  -1e-3, 1e-3, xtol=1e-18, rtol=1e-13)
    heat_short = reservoir_currents(transport, 0.0, d_temp)[1]
    heat_open = reservoir_currents(transport, stop, d_temp)[1]
    scale = d_temp * conductance * TEMP
    return stop / d_temp, heat_short / scale, heat_open / scale


def averages(transport, temp=TEMP):
    """S, L_E and L_J from moments of the transport distribution."""
    x = (GRID - MU) / (KB * temp)
    weight = transport(GRID) * expit(x) * expit(-x)
    weight = weight / weight.sum()
    mean = (weight * (GRID - MU)).sum()
    second = (weight * (GRID - MU)**2).sum()
    variance = (weight * (GRID - MU - mean)**2).sum()
    return -mean / temp, second / temp**2, variance / temp**2


results = {}
for name, transport in (("broad", broad_band), ("edge", edge_metal)):
    s_meas, le_meas, lj_meas = measured(transport)
    # finite temperature difference leaves relative errors near 1e-5
    assert abs((le_meas - lj_meas) / s_meas**2 - 1) < 1e-4
    s_avg, le_avg, lj_avg = averages(transport)
    assert abs(s_meas / s_avg - 1) < 1e-4
    assert abs(le_meas / le_avg - 1) < 1e-4
    assert abs(lj_meas / lj_avg - 1) < 1e-4
    results[name] = (s_avg, le_avg, lj_avg, le_meas - lj_meas)

seebeck, lor_e, lor_j, drop = results["broad"]
assert abs(lor_e / L0 - 1) < 1e-9
assert abs(seebeck / (-L0 * TEMP / MU) - 1) < 1e-9


def inelastic_metal(phonon_energy, mean_cosine, one_way=False):
    """Solve the linear Boltzmann equation with phonon absorption/emission.

    Returns S, Peltier/T, L_E, L_J. one_way=True removes half of the
    in-scattering, an artificial kernel that has no reciprocity.
    """
    hop = 4
    step = phonon_energy / hop
    half = int(round(24 * KT / step))
    energy = MU + step * np.arange(-half, half + 1)
    rel = energy - MU
    full, empty = expit(-rel / KT), expit(rel / KT)
    dos = speed = np.sqrt(energy / MU)
    n_ph = 1 / np.expm1(phonon_energy / KT)
    pair = dos[:-hop] * dos[hop:]
    absorb = n_ph * pair * full[:-hop] * empty[hop:]
    emit = (n_ph + 1) * pair * full[hop:] * empty[:-hop]
    low = np.arange(len(energy) - hop)
    high = low + hop
    collision = np.zeros((len(energy), len(energy)))
    collision[low, low] += absorb
    collision[high, high] += emit
    collision[low, high] -= mean_cosine * absorb
    if not one_way:
        collision[high, low] -= mean_cosine * emit
    weight = dos * full * empty
    drives = np.column_stack((speed, speed * rel / TEMP))
    answer = np.linalg.solve(collision / weight[:, None], drives)
    by_field, by_gradient = answer[:, 0], answer[:, 1]

    def particle(phi):
        return (weight * speed * phi).sum()

    def heat(phi):
        return (weight * speed * rel * phi).sum()

    cond = particle(by_field)
    s_val = -particle(by_gradient) / cond
    peltier_over_t = -heat(by_field) / cond / TEMP
    open_state = by_gradient + s_val * by_field
    return (s_val, peltier_over_t, heat(by_gradient) / cond / TEMP,
            heat(open_state) / cond / TEMP)


PHONON, COSINE = 0.02, 0.6
s_in, pel_in, le_in, lj_in = inelastic_metal(PHONON, COSINE)
assert abs(pel_in / s_in - 1) < 1e-6
assert abs((le_in - lj_in) / s_in**2 - 1) < 1e-6
# inelasticity causes the loss: it falls roughly as the phonon energy squared
loss = 1 - le_in / L0
loss_half = 1 - inelastic_metal(PHONON / 2, COSINE)[2] / L0
assert loss > 0 and 3 < loss / loss_half < 5
s_ow, pel_ow, le_ow, lj_ow = inelastic_metal(PHONON, COSINE, one_way=True)
assert abs((le_ow - lj_ow) / s_ow**2 - 1) > 0.5
assert abs((le_ow - lj_ow) / (s_ow * pel_ow) - 1) < 1e-6

# Heat balance of a line carrying a constant current density
x, cur = sp.symbols("x J")
tem, sig, see, kap = [sp.Function(n)(x) for n in ("T", "sigma", "S", "kE")]
field = cur / sig + see * tem.diff(x)
heat_flux = tem * see * sig * field - kap * tem.diff(x)
source = cur * field - heat_flux.diff(x)
kap_open = kap - sig * tem * see**2
claimed = (cur**2 / sig - tem * cur * see.diff(x)
           + (kap_open * tem.diff(x)).diff(x))
assert sp.simplify(sp.expand(source - claimed)) == 0

# Conductivity: closed form against the integral over k space (SI inside)
k_f = np.sqrt(2 * const.m_e * MU * const.e) / const.hbar
length = MFP * const.angstrom
sigma = const.e**2 * k_f**2 * length / (3 * np.pi**2 * const.hbar)
k_grid = np.linspace(0.85, 1.15, 20001) * k_f
e_k = (const.hbar * k_grid)**2 / (2 * const.m_e) / const.e
slope = expit((e_k - MU) / KT) * expit(-(e_k - MU) / KT) / (KT * const.e)
nodes, node_weights = np.polynomial.legendre.leggauss(8)
angular = 2 * np.pi * (node_weights * nodes**2).sum()
velocity = const.hbar * k_grid / const.m_e
radial = (k_grid**2 * velocity * length * slope).sum() * (k_grid[1] - k_grid[0])
sigma_k = 2 * const.e**2 / (2 * np.pi)**3 * angular * radial
assert abs(sigma_k / sigma - 1) < 1e-6
kappa_e, kappa_j = lor_e * sigma * TEMP, lor_j * sigma * TEMP

# Film with diffuse surfaces: formula against random free paths
FILM = 300.0                           # thickness, angstrom
film_ratio = 1.5 * quad(lambda u: (1 - u * u) * (
    1 + MFP * u / FILM * np.expm1(-FILM / (MFP * u))), 0, 1)[0]
rng = np.random.default_rng(1)
count = 1_000_000
cos_normal = 1 - rng.random(count)
depth = FILM * rng.random(count)
path = np.minimum(rng.exponential(MFP, count), depth / cos_normal)
sampled = 1.5 * np.mean((1 - cos_normal**2) * path) / MFP
assert abs(sampled - film_ratio) < 0.01   # sampling error is near 0.001

# Lattice heat conduction, kinetic estimate with one electron per atom
SOUND, PHONON_PATH = 40.0, 30.0        # angstrom/ps, angstrom
density = k_f**3 / (3 * np.pi**2)
kappa_lattice = (density * const.k * SOUND * const.angstrom / 1e-12
                 * PHONON_PATH * const.angstrom)

# Thomson heat against Joule heat
CURRENT, GRADIENT = 1.0, 1e-4          # MA/cm2, K/angstrom
ds_dt = (averages(broad_band, TEMP + 1)[0]
         - averages(broad_band, TEMP - 1)[0]) / 2
current_si = CURRENT * 1e10
thomson = abs(TEMP * ds_dt * current_si * GRADIENT / const.angstrom)
joule = current_si**2 / sigma

print("Broad-band metal, rough copper-line regime")
print(f"chemical potential = {MU:.1f} eV")
print(f"temperature = {TEMP:.0f} K")
print(f"thermal energy kB T = {KT:.5f} eV")
print(f"mean free path = {MFP:.0f} angstrom")
print(f"Fermi wave number = {k_f * const.angstrom:.4f} 1/angstrom")
print(f"resistivity = {1e8 / sigma:.3f} microohm cm")
print(f"Seebeck coefficient S = {seebeck * 1e6:.4f} microV/K")
print(f"Sommerfeld value L0 = {L0:.6e} V^2/K^2")
print(f"L_E (zero field) = {lor_e:.6e} V^2/K^2")
print(f"L_J (zero current) = {lor_j:.6e} V^2/K^2")
print(f"S squared = {seebeck**2:.4e} V^2/K^2")
print(f"L_E - L_J from reservoir currents = {drop:.4e} V^2/K^2")
print(f"S^2/L_E = {seebeck**2 / lor_e:.3e}")
print(f"kappa_E = {kappa_e:.3f} W/(m K)")
print(f"kappa_J = {kappa_j:.3f} W/(m K)")
print(f"kappa_E - kappa_J = {kappa_e - kappa_j:.4f} W/(m K)")
s_ed, le_ed, lj_ed, drop_ed = results["edge"]
print("Model metal with a scattering edge, same mu and T")
print(f"edge position relative to mu = {EDGE_SHIFT:.2f} eV")
print(f"edge width = {EDGE_WIDTH:.2f} eV")
print(f"extra scattering below edge = {EDGE_EXTRA:.1f} (relative)")
print(f"S = {s_ed * 1e6:.3f} microV/K")
print(f"L_E = {le_ed:.5e} V^2/K^2")
print(f"L_J = {lj_ed:.5e} V^2/K^2")
print(f"S squared = {s_ed**2:.4e} V^2/K^2")
print(f"L_E - L_J from reservoir currents = {drop_ed:.4e} V^2/K^2")
print(f"S^2/L_E = {100 * s_ed**2 / le_ed:.2f} percent")
print("Inelastic scattering in the broad-band metal")
print(f"phonon energy = {PHONON:.3f} eV, mean cosine = {COSINE:.1f}")
print(f"L_E = {le_in:.5e} V^2/K^2")
print(f"loss of L_E against L0 = {100 * loss:.2f} percent")
print(f"loss at half the phonon energy = {100 * loss_half:.2f} percent")
print(f"S = {s_in * 1e6:.4f} microV/K")
print(f"(L_E - L_J)/S^2 = {(le_in - lj_in) / s_in**2:.6f}")
print(f"same, one-way kernel = {(le_ow - lj_ow) / s_ow**2:.3f}")
print("Other neglected effects, broad-band metal")
print(f"sound speed = {SOUND:.0f} angstrom/ps")
print(f"phonon mean free path = {PHONON_PATH:.0f} angstrom")
print(f"lattice thermal conductivity = {kappa_lattice:.1f} W/(m K)")
print(f"lattice relative to kappa_J = {100 * kappa_lattice / kappa_j:.1f} percent")
print(f"film thickness = {FILM:.0f} angstrom")
print(f"film/bulk conductivity = {film_ratio:.3f}")
print(f"current density = {CURRENT:.1f} MA/cm2")
print(f"temperature gradient = {GRADIENT:.1e} K/angstrom")
print(f"Thomson/Joule heat = {100 * thomson / joule:.2f} percent")
print("all good")
```

Output:

```
Broad-band metal, rough copper-line regime
chemical potential = 7.0 eV
temperature = 400 K
thermal energy kB T = 0.03447 eV
mean free path = 300 angstrom
Fermi wave number = 1.3555 1/angstrom
resistivity = 2.207 microohm cm
Seebeck coefficient S = -1.3960 microV/K
Sommerfeld value L0 = 2.443005e-08 V^2/K^2
L_E (zero field) = 2.443005e-08 V^2/K^2
L_J (zero current) = 2.442810e-08 V^2/K^2
S squared = 1.9488e-12 V^2/K^2
L_E - L_J from reservoir currents = 1.9488e-12 V^2/K^2
S^2/L_E = 7.977e-05
kappa_E = 442.797 W/(m K)
kappa_J = 442.761 W/(m K)
kappa_E - kappa_J = 0.0353 W/(m K)
Model metal with a scattering edge, same mu and T
edge position relative to mu = -0.05 eV
edge width = 0.05 eV
extra scattering below edge = 1.0 (relative)
S = -23.976 microV/K
L_E = 2.40791e-08 V^2/K^2
L_J = 2.35043e-08 V^2/K^2
S squared = 5.7486e-10 V^2/K^2
L_E - L_J from reservoir currents = 5.7486e-10 V^2/K^2
S^2/L_E = 2.39 percent
Inelastic scattering in the broad-band metal
phonon energy = 0.020 eV, mean cosine = 0.6
L_E = 2.19818e-08 V^2/K^2
loss of L_E against L0 = 10.02 percent
loss at half the phonon energy = 2.70 percent
S = -1.3838 microV/K
(L_E - L_J)/S^2 = 1.000000
same, one-way kernel = -0.764
Other neglected effects, broad-band metal
sound speed = 40 angstrom/ps
phonon mean free path = 30 angstrom
lattice thermal conductivity = 13.9 W/(m K)
lattice relative to kappa_J = 3.1 percent
film thickness = 300 angstrom
film/bulk conductivity = 0.684
current density = 1.0 MA/cm2
temperature gradient = 1.0e-04 K/angstrom
Thomson/Joule heat = 0.63 percent
all good
```
